# Midplane density ceiling in an undoped symmetric double-gate film: verification in Python

```python
"""
Result under test: in an undoped symmetric double-gate film of thickness t with
Boltzmann electrons as the only charge, the midplane density n0 obeys
    n0 < n_max = 2 pi^2 eps_s kT / (q^2 t^2),
and n(x) = n0 / cos^2(2 beta x / t), n0 = n_max (2 beta / pi)^2, 0 < beta < pi/2.
Symbols: u = q psi / kT, with n = n_i exp(u); x = 0 is the midplane;
v = gate voltage from flat band in units of kT/q; sheet = electrons per area in
the whole film; t_ox = thickness of each oxide. SI units inside, except that
energies in the Schroedinger solver are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

q, m0, hbar = const.e, const.m_e, const.hbar
T = 300.0
Vt = const.k * T / q
eps_r_si, eps_r_ox = 11.7, 3.9
eps_s, eps_ox = eps_r_si * const.epsilon_0, eps_r_ox * const.epsilon_0
t, t_ox = 20e-9, 3e-9
n_i = 1e16                       # rough intrinsic density, m^-3
m_long, m_trans = 0.92, 0.19     # rough silicon masses in units of m0

n_max = 2 * np.pi**2 * eps_s * Vt / (q * t**2)
sheet_scale = 8 * eps_s * Vt / (q * t)
a = q * n_i * t**2 / (4 * eps_s * Vt)
r = eps_s * t_ox / (eps_ox * t)


def closed_form(gate_voltage):
    """Root beta of the gate equation, then n0, surface density and sheet."""
    def mismatch(b):
        return (np.log(2 * b**2 / a) - 2 * np.log(np.cos(b))
                + 4 * r * b * np.tan(b) - gate_voltage / Vt)
    beta = brentq(mismatch, 1e-9, np.pi / 2 - 1e-10, xtol=1e-14)
    n0 = n_max * (2 * beta / np.pi)**2
    return beta, n0, n0 / np.cos(beta)**2, sheet_scale * beta * np.tan(beta)


def numeric_film(gate_voltage, acceptors=0.0, cells=4000):
    """Finite-volume Newton solution on half the film, oxide included."""
    h = 1.0 / cells
    v = gate_voltage / Vt
    weight = np.full(cells + 1, h)
    weight[[0, -1]] = h / 2
    u = np.full(cells + 1, v)
    for _ in range(250):
        flux = np.diff(u) / h
        residual = -weight * a * (np.exp(u) + acceptors / n_i)
        residual[:-1] += flux
        residual[1:] -= flux
        residual[-1] += (v - u[-1]) / (2 * r)
        band = np.zeros((3, cells + 1))
        band[0, 1:] = 1 / h
        band[2, :-1] = 1 / h
        band[1] = -2 / h - weight * a * np.exp(u)
        band[1, 0] += 1 / h
        band[1, -1] += 1 / h - 1 / (2 * r)
        step = solve_banded((1, 1), band, -residual)
        u = u + step
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    surface_field = (v - u[-1]) / (2 * r) * 2 * Vt / t
    return u, surface_field


# Full gated boundary problem against the closed form
voltages = [0.3, 0.5, 0.8, 1.2, 2.0]
rows, previous = [], 0.0
for vg in voltages:
    beta, n0, n_surf, sheet = closed_form(vg)
    u, field = numeric_film(vg)
    n0_num, ns_num = n_i * np.exp(u[0]), n_i * np.exp(u[-1])
    xi = np.linspace(0, 1, len(u))
    profile = np.log(n0 / n_i) - 2 * np.log(np.cos(beta * xi))
    assert np.max(np.abs(u - profile)) < 1e-3
    assert abs(n0_num / n0 - 1) < 5e-4
    assert abs(2 * eps_s * field / q / sheet - 1) < 5e-4
    first_integral = eps_s * field**2 / (2 * q * Vt)
    assert abs((ns_num - n0_num) / first_integral - 1) < 2e-3
    assert previous < n0_num < n_max
    previous = n0_num
    if vg == 0.3:
        uniformity = n0_num * t / (2 * eps_s * field / q)
        assert abs(uniformity - 1) < 0.01
    rows.append((vg, beta, n0, n_surf, sheet))

# Where does the solution launched from the midplane diverge?
divergence = {}
for fraction in (0.98, 1.02):
    strength = q * fraction * n_max * (t / 2)**2 / (eps_s * Vt)

    def far_up(x, y):
        return y[0] - 30.0
    far_up.terminal = True
    run = solve_ivp(lambda x, y: [y[1], strength * np.exp(y[0])], (0, 1.5),
                    [0.0, 0.0], events=far_up, rtol=1e-10, atol=1e-12)
    divergence[fraction] = run.t_events[0][0]
    assert abs(divergence[fraction] * np.sqrt(fraction) - 1) < 1e-5
assert divergence[1.02] < 1 < divergence[0.98]

# Strong-drive law for n0 / n_max
for w in (20.0, 80.0):
    b = brentq(lambda z: z * np.tan(z) - w, 0.1, np.pi / 2 - 1e-9, xtol=1e-15)
    assert abs((2 * b / np.pi)**2 - (w / (1 + w))**2) < 2 / w**3

# Fermi-Dirac statistics, still without confinement
m_dos = 6**(2 / 3) * (m_long * m_trans**2)**(1 / 3)
N_c = 2 * (m_dos * m0 * q * Vt / (2 * np.pi * hbar**2))**1.5
root_energy = np.linspace(0, 12, 1201)


def fermi_half(eta):
    terms = root_energy**2 * expit(eta - root_energy**2)
    return 4 / np.sqrt(np.pi) * np.sum(terms) * root_energy[1]


def fermi_sheet(n_mid, band_density):
    eta0 = brentq(lambda e: np.log(fermi_half(e) * band_density / n_mid), -40, 30)
    c = q * band_density * (t / 2)**2 / (eps_s * Vt)
    run = solve_ivp(lambda x, y: [y[1], c * fermi_half(y[0])], (0, 1),
                    [eta0, 0.0], rtol=1e-8, atol=1e-10)
    assert run.success
    return 2 * eps_s * Vt * run.y[1, -1] * 2 / t / q


vg, beta, n0, n_surf, sheet = rows[voltages.index(1.2)]
assert abs(fermi_sheet(n0, 1e5 * N_c) / sheet - 1) < 2e-3
n0_fermi = n_max * brentq(lambda f: fermi_sheet(f * n_max, N_c) / sheet - 1,
                          0.6, 1.3, xtol=1e-7)
assert n0_fermi > n0
sheet_crossing = fermi_sheet(n_max, N_c)
assert np.isfinite(sheet_crossing) and sheet_crossing > 0


def quantum_film(hbar_scale, cells=200):
    """Self-consistent hard-wall subbands of a (100) silicon film at the sheet
    density of the example.
    Returns midplane density and lowest level above the band edge at the wall."""
    h = t / cells
    x = np.linspace(-t / 2, t / 2, cells + 1)
    psi = -2 * Vt * np.log(np.cos(2 * beta * x / t))
    hb = hbar * hbar_scale
    valleys = [(2, m_long, m_trans), (4, m_trans, np.sqrt(m_long * m_trans))]
    for _ in range(400):
        solved = []
        for count, m_z, m_plane in valleys:
            hop = hb**2 / (2 * m_z * m0 * q * h**2)
            level, wave = eigh_tridiagonal(2 * hop - psi[1:-1],
                                           np.full(cells - 2, -hop))
            dos = count * m_plane * m0 * q * Vt / (np.pi * hb**2)
            solved.append((dos, level, wave))

        def excess(fermi):
            return sum(d * np.sum(np.logaddexp(0, (fermi - e) / Vt))
                       for d, e, _w in solved) / sheet - 1
        fermi = brentq(excess, -3, 3)
        n = np.zeros(cells + 1)
        for d, e, wave in solved:
            n[1:-1] += wave**2 @ (d * np.logaddexp(0, (fermi - e) / Vt)) / h
        n = (n + n[::-1]) / 2
        slope = cumulative_trapezoid(q * n / eps_s, x, initial=0)
        slope -= slope[cells // 2]
        new = cumulative_trapezoid(slope, x, initial=0)
        new -= new[cells // 2]
        change = new - psi
        if np.max(np.abs(change)) < 1e-6:
            lowest = min(e[0] for _d, e, _w in solved)
            return n[cells // 2], lowest + psi[-1]
        psi = psi + 0.2 * change
    raise RuntimeError("Schroedinger-Poisson loop did not converge")


n0_quantum, ground_level = quantum_film(1.0)
n0_small_hbar, _ = quantum_film(0.25)
# A thin empty layer at each wall remains at reduced hbar, hence 10 percent.
assert abs(n0_small_hbar / n0 - 1) < 0.10
assert abs(n0_small_hbar / n0 - 1) < abs(n0_quantum / n0 - 1)

# Other neglected effects for the same bias
acceptors = 1e21
n0_clean = n_i * np.exp(numeric_film(vg)[0][0])
n0_doped = n_i * np.exp(numeric_film(vg, acceptors)[0][0])
field_si = q * sheet / (2 * eps_s)
field_ox = q * sheet / (2 * eps_ox)
barrier, m_ox, breakdown = 3.1, 0.5, 1e9       # rough: eV, m0, V/m
action = quad(lambda x: np.sqrt(2 * m_ox * m0 * q
                                * (barrier - ground_level - field_ox * x)),
              0, t_ox)[0] / hbar
transmission = np.exp(-2 * action)
attempts = q * field_si / (2 * np.sqrt(2 * m_long * m0 * q * ground_level))
leakage = q * sheet / 2 * attempts * transmission

print("INPUTS (rough typical silicon and SiO2 values)")
print(f"film thickness {t*1e9:.1f} nm; each oxide {t_ox*1e9:.1f} nm; T {T:.0f} K")
print(f"relative permittivity: film {eps_r_si}, oxide {eps_r_ox}")
print(f"kT/q {Vt*1e3:.3f} mV; intrinsic density {n_i/1e6:.1e} cm^-3")
print(f"masses / m0: longitudinal {m_long}, transverse {m_trans}")
print("CEILING AND SCALES")
print(f"n_max {n_max/1e6:.4e} cm^-3")
print(f"midplane potential ceiling {Vt*np.log(n_max/n_i):.4f} V")
print(f"sheet scale N_s {sheet_scale/1e4:.4e} cm^-2")
print(f"a {a:.4e}; r {r:.4f} (dimensionless)")
print("GATE SWEEP: V (V), beta (rad), n0, n_surface (cm^-3), N (cm^-2), n0/n_max")
for g, b, mid, surf, s in rows:
    print(f"{g:.1f}  {b:.5f}  {mid/1e6:.4e}  {surf/1e6:.4e}  "
          f"{s/1e4:.4e}  {mid/n_max:.5f}")
print(f"numerical n0*t/N at 0.3 V: {uniformity:.5f}")
for fraction, place in divergence.items():
    print(f"n0 = {fraction} n_max: divergence at x = {place*t/2*1e9:.4f} nm")
w = sheet / sheet_scale
print("MAIN CASE, V = 1.2 V")
print(f"N/N_s {w:.4f}; strong-drive estimate of n0/n_max {(w/(1+w))**2:.5f}")
print(f"midplane potential {Vt*np.log(n0/n_i):.4f} V")
print(f"surface potential {Vt*np.log(n_surf/n_i):.4f} V")
print(f"surface field in silicon {field_si/1e8:.4f} MV/cm")
print(f"oxide field {field_ox/1e8:.3f} MV/cm; rough breakdown {breakdown/1e8:.0f} MV/cm")
print("NEGLECTED EFFECTS, same sheet density")
print(f"band density of states N_c {N_c/1e6:.3e} cm^-3")
print(f"Fermi-Dirac n0 {n0_fermi/1e6:.4e} cm^-3; / n_max {n0_fermi/n_max:.4f}")
print(f"Fermi-Dirac n0 reaches n_max at N {sheet_crossing/1e4:.3e} cm^-2")
print(f"  oxide field there {q*sheet_crossing/(2*eps_ox)/1e8:.2f} MV/cm")
print(f"quantum n0 {n0_quantum/1e6:.3e} cm^-3; / n_max {n0_quantum/n_max:.3f}")
print(f"quantum n0 / Boltzmann n0: {n0_quantum/n0:.3f}")
print(f"same ratio with hbar reduced to one quarter: {n0_small_hbar/n0:.3f}")
print(f"lowest level above band edge at wall {ground_level:.3f} eV")
print("NEGLECTED EFFECTS, other")
print(f"midplane hole density {n_i**2/n0/1e6:.2e} cm^-3")
print(f"acceptors {acceptors/1e6:.0e} cm^-3 change n0 by "
      f"{100*(n0_doped/n0_clean-1):.3f} percent at fixed V")
print(f"tunnelling inputs: barrier {barrier} eV, oxide mass {m_ox} m0")
print(f"WKB transmission {transmission:.1e}; leakage per gate {leakage/1e4:.1e} A/cm^2")
print(f"mean time before an electron tunnels {1/(attempts*transmission):.1e} s")
print(f"n_max at 398 K {n_max*398/T/1e6:.4e} cm^-3")
print("no test failed")
```

Printed output:

```
INPUTS (rough typical silicon and SiO2 values)
film thickness 20.0 nm; each oxide 3.0 nm; T 300 K
relative permittivity: film 11.7, oxide 3.9
kT/q 25.852 mV; intrinsic density 1.0e+10 cm^-3
masses / m0: longitudinal 0.92, transverse 0.19
CEILING AND SCALES
n_max 8.2487e+17 cm^-3
midplane potential ceiling 0.4712 V
sheet scale N_s 6.6862e+11 cm^-2
a 5.9825e-08; r 0.4500 (dimensionless)
GATE SWEEP: V (V), beta (rad), n0, n_surface (cm^-3), N (cm^-2), n0/n_max
0.3  0.05700  1.0860e+15  1.0895e+15  2.1743e+09  0.00132
0.5  0.82679  2.2853e+17  4.9826e+17  6.0058e+11  0.27705
0.8  1.33715  5.9773e+17  1.1151e+19  3.7566e+12  0.72464
1.2  1.46122  7.1381e+17  5.9693e+19  8.8808e+12  0.86535
2.0  1.51949  7.7187e+17  2.9347e+20  1.9784e+13  0.93574
numerical n0*t/N at 0.3 V: 0.99892
n0 = 0.98 n_max: divergence at x = 10.1015 nm
n0 = 1.02 n_max: divergence at x = 9.9015 nm
MAIN CASE, V = 1.2 V
N/N_s 13.2823; strong-drive estimate of n0/n_max 0.86487
midplane potential 0.4675 V
surface potential 0.5819 V
surface field in silicon 0.6867 MV/cm
oxide field 2.060 MV/cm; rough breakdown 10 MV/cm
NEGLECTED EFFECTS, same sheet density
band density of states N_c 2.744e+19 cm^-3
Fermi-Dirac n0 7.4560e+17 cm^-3; / n_max 0.9039
Fermi-Dirac n0 reaches n_max at N 1.693e+13 cm^-2
  oxide field there 3.93 MV/cm
quantum n0 9.797e+17 cm^-3; / n_max 1.188
quantum n0 / Boltzmann n0: 1.372
same ratio with hbar reduced to one quarter: 1.084
lowest level above band edge at wall 0.123 eV
NEGLECTED EFFECTS, other
midplane hole density 1.40e+02 cm^-3
acceptors 1e+15 cm^-3 change n0 by -0.086 percent at fixed V
tunnelling inputs: barrier 3.1 eV, oxide mass 0.5 m0
WKB transmission 3.9e-16; leakage per gate 8.4e-09 A/cm^2
mean time before an electron tunnels 8.5e+01 s
n_max at 398 K 1.0943e+18 cm^-3
no test failed
```
